# Thin-film transistor threshold shift at constant voltage and constant current: a numerical check

```python
# RESULT UNDER TEST
# A transistor threshold shift D obeys dD/dt = k t^(b-1) u, where u is the
# overdrive (gate voltage minus threshold). With tau = (b/k)^(1/b):
#   gate voltage fixed: D = u0 (1 - exp(-(t/tau)^b))
#   current fixed, uniform channel: D = u0 (t/tau)^b
# u0 is the initial overdrive; s = (t/tau)^b is a dimensionless clock.
# Device values are rough typical ones for amorphous In-Ga-Zn-O on SiO2.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ai_zeros

b = 0.4
tau = 1.0e7                  # s
threshold0 = 1.0             # V
gate0 = 21.0                 # V
u0 = gate0 - threshold0
k = b / tau**b               # s^-b
thickness = 200e-9           # m
kappa = 3.9
mobility = 10e-4             # m^2/(V s)
width, length = 100e-6, 10e-6
drain = 0.1                  # V
temperature = 300.0          # K
rail = 30.0                  # V, largest gate voltage of the supply


def clock(t):
    return (np.asarray(t) / tau)**b


def integrate_stress(gate_rule, times, max_shift=np.inf, release_time=np.inf):
    """Integrate the original rate equation, with ln(t) as the variable."""
    def rate(log_t, y):
        t = np.exp(log_t)
        vt = threshold0 + y[0]
        u = gate_rule(vt) - vt
        filling = k * t**b * u * (1 - y[0] / max_shift)
        return [filling - t * y[0] / release_time]
    logs = np.log(np.asarray(times, dtype=float))
    sol = solve_ivp(rate, (np.log(1e-20 * tau), logs[-1]), [0.0],
                    method="DOP853", t_eval=logs, rtol=1e-10, atol=1e-11)
    assert sol.success
    return sol.y[0]


def fixed_voltage(vt):
    return gate0


def fixed_overdrive(vt):
    return vt + u0


def limited_supply(vt):
    return min(vt + u0, rail)


# Main laws against direct integration
times = np.array([1e3, 1e4, 1e5, 1e6, 1e7, 1e8])
s = clock(times)
shift_cv = u0 * (1 - np.exp(-s))
shift_cc = u0 * s
numeric_cv = integrate_stress(fixed_voltage, times)
numeric_cc = integrate_stress(fixed_overdrive, times)
error_cv = np.max(np.abs(numeric_cv - shift_cv))
error_cc = np.max(np.abs(numeric_cc - shift_cc))
assert error_cv < 1e-5 and error_cc < 1e-5

# Local logarithmic slope at fixed voltage, by finite differences
slopes = []
for t in (1e5, 1e7):
    pair = integrate_stress(fixed_voltage, [t * 0.99, t * 1.01])
    slope = np.log(pair[1] / pair[0]) / np.log(1.01 / 0.99)
    st = float(clock(t))
    assert abs(slope - b * st / np.expm1(st)) < 1e-4
    slopes.append(slope)

# Time at which the fixed-voltage shift lies 10 percent below the power law
s_gap = brentq(lambda x: 1 + np.expm1(-x) / x - 0.1, 1e-4, 2)
t_gap = tau * s_gap**(1 / b)
gap_numeric = 1 - (integrate_stress(fixed_voltage, [t_gap])[0]
                   / integrate_stress(fixed_overdrive, [t_gap])[0])
assert abs(gap_numeric - 0.1) < 1e-5

# Supply rail: constant current ends, then overdrive decays
s_rail = (rail - gate0) / u0
t_rail = tau * s_rail**(1 / b)
rail_numeric = integrate_stress(limited_supply, [t_rail / 2, tau, 10 * tau])
u_after = rail - threshold0 - rail_numeric[1:]
u_formula = u0 * np.exp(-(clock([tau, 10 * tau]) - s_rail))
assert abs(rail_numeric[0] - u0 * clock(t_rail / 2)) < 1e-4
assert np.max(np.abs(u_after - u_formula)) < 1e-4


# Channel-resolved device: local trapping, current held by the gate voltage
def channel_shift(vd, s_end, steps, cells=40):
    scaled_current = vd * (u0 - vd / 2)
    vt = np.full(cells, threshold0)

    def profile(vg, local_vt):
        v, overdrive = 0.0, []
        for x in local_vt:
            left = vg - x - v
            square = left * left - 2 * scaled_current / cells
            if left <= 0 or square < 0:
                return None, 1e3      # channel cannot carry this current
            right = np.sqrt(square)
            overdrive.append((left + right) / 2)
            v += left - right
        return np.array(overdrive), v

    def find_gate(local_vt, guess):
        return brentq(lambda vg: profile(vg, local_vt)[1] - vd,
                      guess - 1, guess + 3, xtol=1e-11)

    h, vg = s_end / steps, gate0
    for _ in range(steps):
        vg = find_gate(vt, vg)
        middle = vt + h / 2 * profile(vg, vt)[0]
        vg = find_gate(middle, vg)
        vt = vt + h * profile(vg, middle)[0]
    return find_gate(vt, vg) - gate0


channel_small = channel_shift(drain, 1.0, 50)
assert abs(channel_small / (u0 - drain / 2) - 1) < 1e-4
large_drain = 15.0
early_slope = channel_shift(large_drain, 1e-3, 1) / 1e-3
assert abs(early_slope / (u0 - large_drain / 2) - 1) < 2e-3
channel_large = channel_shift(large_drain, 1.0, 50)

# Capacitance and trapped density: SI and atomic-unit routes
capacitance = kappa * sc.epsilon_0 / thickness       # F/m^2
shift_rail = rail - gate0
trapped = capacitance * shift_rail / sc.e
bohr = sc.physical_constants["Bohr radius"][0]
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
trapped_au = kappa * (shift_rail / hartree_ev) / (4 * np.pi * thickness / bohr)
assert abs(trapped_au / bohr**2 / trapped - 1) < 1e-7
current = (width / length * mobility * capacitance
           * (u0 - drain / 2) * drain)

# Finite trap supply
trap_supply = 1e17                                # m^-2, rough
max_shift = sc.e * trap_supply / capacitance
finite = integrate_stress(fixed_overdrive, [t_rail, 100 * tau], max_shift)
finite_formula = max_shift * (1 - np.exp(-u0 * clock([t_rail, 100 * tau])
                                         / max_shift))
assert np.max(np.abs(finite - finite_formula)) < 1e-5
finite_loss = 1 - finite[0] / shift_rail

# Release of trapped charge
release_time = 1e7                                # s, rough
released = integrate_stress(fixed_overdrive, [1e5, t_rail],
                            release_time=release_time)
release_loss = 1 - released / (u0 * clock([1e5, t_rail]))
first_order = 1e5 / ((1 + b) * release_time)
assert abs(release_loss[0] / first_order - 1) < 0.02

# Breakdown and Fowler-Nordheim tunnelling
field_start = gate0 / thickness
field_rail = rail / thickness
breakdown = 5e8                                   # V/m, rough
t_break = tau * ((breakdown * thickness - gate0) / u0)**(1 / b)
barrier = 3.0 * sc.e                              # J, rough
oxide_mass = 0.42 * sc.m_e
fn_front = (sc.e**3 * field_rail**2 * sc.m_e
            / (8 * np.pi * sc.h * barrier * oxide_mass))
fn_exponent = (4 * np.sqrt(2 * oxide_mass) * barrier**1.5
               / (3 * sc.hbar * sc.e * field_rail))
log_fn = np.log10(fn_front * 1e-4) - fn_exponent / np.log(10)
trap_current = capacitance * b * shift_rail / t_rail * 1e-4   # A/cm^2
assert log_fn < np.log10(trap_current) - 10

# Degeneracy and confinement: one subband in a triangular well
channel_mass = 0.34 * sc.m_e
channel_kappa = 10.0
thermal = sc.k * temperature


def channel_levels(u):
    density = capacitance * u / sc.e
    states = channel_mass / (np.pi * sc.hbar**2)
    fermi = thermal * np.log(np.expm1(density / (states * thermal)))
    field = sc.e * density / (channel_kappa * sc.epsilon_0)
    airy = -ai_zeros(1)[0][0]
    ground = airy * (sc.hbar**2 * (sc.e * field)**2
                     / (2 * channel_mass))**(1 / 3)
    return fermi / sc.e, ground / sc.e


fermi_start, ground_start = channel_levels(u0)
fermi_end, ground_end = channel_levels(u0 / np.e)
surface_change = fermi_start + ground_start - fermi_end - ground_end

# Temperature: Arrhenius time constant and spreading resistance of glass
activation = 0.8                                  # eV, rough
hot = 333.0                                       # K
speedup = np.exp(activation * sc.e / sc.k * (1 / temperature - 1 / hot))
glass_conductivity = 1.0                          # W/(m K), rough
heating = (current * drain / (4 * glass_conductivity
                              * np.sqrt(width * length / np.pi)))

print(f"exponent b = {b:.2f}; tau = {tau:.2e} s")
print(f"rate coefficient k = {k:.3e} s^-b")
print(f"initial gate voltage, threshold = {gate0:.1f}, {threshold0:.1f} V")
print(f"initial overdrive = {u0:.1f} V")
print(f"oxide thickness = {thickness*1e9:.0f} nm; kappa = {kappa:.1f}")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs; temperature = {temperature:.0f} K")
print(f"width, length = {width*1e6:.0f}, {length*1e6:.0f} um")
print(f"drain voltage = {drain:.2f} V; current = {current*1e6:.3f} uA")
print(f"capacitance = {capacitance*1e5:.2f} nF/cm2")
print("t (s) | s | shift fixed V_G (V) | shift fixed I (V) | u/u0 fixed V_G")
for row in zip(times, s, shift_cv, shift_cc, np.exp(-s)):
    print("{:.0e} | {:.4f} | {:.3f} | {:.3f} | {:.4f}".format(*row))
print(f"largest integration difference, fixed V_G = {error_cv:.1e} V")
print(f"largest integration difference, fixed I = {error_cc:.1e} V")
print(f"local exponent, fixed V_G, 1e5 s = {slopes[0]:.4f}")
print(f"local exponent, fixed V_G, 1e7 s = {slopes[1]:.4f}")
print(f"10 percent gap: s = {s_gap:.4f}, time = {t_gap:.3e} s")
print(f"supply rail = {rail:.1f} V; s there = {s_rail:.3f}")
print(f"time to rail = {t_rail:.3e} s = {t_rail/86400:.1f} days")
print(f"shift at rail = {shift_rail:.2f} V")
print(f"trapped density at rail = {trapped*1e-4:.3e} cm^-2")
print(f"overdrive with rail at 1e7, 1e8 s = {u_after[0]:.3f}, {u_after[1]:.3f} V")
print(f"channel model, V_D = {drain:.1f} V, s = 1: shift = {channel_small:.4f} V")
print(f"channel model, V_D = {large_drain:.0f} V: early dV_G/ds = {early_slope:.3f} V")
print(f"channel model, V_D = {large_drain:.0f} V, s = 1: shift = {channel_large:.3f} V")
print(f"assumed trap supply = {trap_supply*1e-4:.1e} cm^-2")
print(f"shift if all traps fill = {max_shift:.2f} V")
print(f"finite-supply loss at rail time = {100*finite_loss:.2f} percent")
print(f"assumed release time = {release_time:.1e} s")
print(f"release loss at 1e5 s = {100*release_loss[0]:.3f} percent")
print(f"first-order release loss at 1e5 s = {100*first_order:.3f} percent")
print(f"release loss at rail time = {100*release_loss[1]:.2f} percent")
print(f"oxide field at start, rail = {field_start*1e-8:.2f}, {field_rail*1e-8:.2f} MV/cm")
print(f"assumed breakdown field = {breakdown*1e-8:.1f} MV/cm")
print(f"formal time to breakdown field, no rail, tunnelling ignored = {t_break:.2e} s")
print(f"tunnel barrier = {barrier/sc.e:.1f} eV; mass = {oxide_mass/sc.m_e:.2f} m_e")
print(f"log10 zero-temperature tunnel current at rail (A/cm2) = {log_fn:.1f}")
print(f"trapping current at rail = {trap_current:.2e} A/cm2")
print(f"channel mass = {channel_mass/sc.m_e:.2f} m_e; kappa = {channel_kappa:.0f}")
print(f"Fermi level minus subband at start, unscreened one-subband model = {fermi_start:.4f} eV")
print(f"confinement energy at start, unscreened one-subband model = {ground_start:.4f} eV")
print(f"surface potential change, u0 to u0/e = {surface_change:.4f} V")
print(f"assumed activation energy = {activation:.2f} eV")
print(f"tau shortening, {temperature:.0f} to {hot:.0f} K = factor {speedup:.1f}")
print(f"glass conductivity = {glass_conductivity:.1f} W/(m K)")
print(f"self-heating = {heating:.2e} K")
print("verified")
```

Printed output:

```
exponent b = 0.40; tau = 1.00e+07 s
rate coefficient k = 6.340e-04 s^-b
initial gate voltage, threshold = 21.0, 1.0 V
initial overdrive = 20.0 V
oxide thickness = 200 nm; kappa = 3.9
mobility = 10 cm2/Vs; temperature = 300 K
width, length = 100, 10 um
drain voltage = 0.10 V; current = 3.445 uA
capacitance = 17.27 nF/cm2
t (s) | s | shift fixed V_G (V) | shift fixed I (V) | u/u0 fixed V_G
1e+03 | 0.0251 | 0.496 | 0.502 | 0.9752
1e+04 | 0.0631 | 1.223 | 1.262 | 0.9389
1e+05 | 0.1585 | 2.931 | 3.170 | 0.8534
1e+06 | 0.3981 | 6.568 | 7.962 | 0.6716
1e+07 | 1.0000 | 12.642 | 20.000 | 0.3679
1e+08 | 2.5119 | 18.378 | 50.238 | 0.0811
largest integration difference, fixed V_G = 2.0e-07 V
largest integration difference, fixed I = 2.0e-07 V
local exponent, fixed V_G, 1e5 s = 0.3691
local exponent, fixed V_G, 1e7 s = 0.2328
10 percent gap: s = 0.2146, time = 2.132e+05 s
supply rail = 30.0 V; s there = 0.450
time to rail = 1.358e+06 s = 15.7 days
shift at rail = 9.00 V
trapped density at rail = 9.699e+11 cm^-2
overdrive with rail at 1e7, 1e8 s = 11.539, 2.544 V
channel model, V_D = 0.1 V, s = 1: shift = 19.9500 V
channel model, V_D = 15 V: early dV_G/ds = 12.501 V
channel model, V_D = 15 V, s = 1: shift = 12.804 V
assumed trap supply = 1.0e+13 cm^-2
shift if all traps fill = 92.80 V
finite-supply loss at rail time = 4.70 percent
assumed release time = 1.0e+07 s
release loss at 1e5 s = 0.711 percent
first-order release loss at 1e5 s = 0.714 percent
release loss at rail time = 9.18 percent
oxide field at start, rail = 1.05, 1.50 MV/cm
assumed breakdown field = 5.0 MV/cm
formal time to breakdown field, no rail, tunnelling ignored = 3.10e+08 s
tunnel barrier = 3.0 eV; mass = 0.42 m_e
log10 zero-temperature tunnel current at rail (A/cm2) = -60.2
trapping current at rail = 4.58e-14 A/cm2
channel mass = 0.34 m_e; kappa = 10
Fermi level minus subband at start, unscreened one-subband model = -0.0058 eV
confinement energy at start, unscreened one-subband model = 0.1296 eV
surface potential change, u0 to u0/e = 0.0940 V
assumed activation energy = 0.80 eV
tau shortening, 300 to 333 K = factor 21.5
glass conductivity = 1.0 W/(m K)
self-heating = 4.83e-03 K
verified
```
